# Charge counting and band offsets at polar Ge/GaAs(001) interfaces: verification in Python

```python
# RESULT UNDER TEST: polar (001) junction of a group-IV crystal (Ge-like) and
# a III-V crystal (GaAs-like), all bonds filled, no free carriers.
#  * abrupt junction: charge -e/2 (Ga first) per interface atom
#  * one half-substituted plane: neutral, potential step +-pi e/(2 a eps)
#  * band-offset difference of the two mixed interfaces: pi e^2/(a eps)
# Symbols: a cubic lattice constant, d = a/4 plane spacing, A = a^2/2 area per
# atom, eps macroscopic electronic dielectric constant, phi electrostatic
# potential (III-V minus group-IV for a step). Plane charges are in units of e.
# Gaussian units: e^2 is expressed in eV Angstrom, potentials in volts.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10      # e^2 in eV Angstrom
a = 6.0
eps_iv, eps_iiiv, gap_model = 15.0, 10.0, 1.0
d, A = a / 4, a**2 / 2


# ---------- 1. charge count from bonds ----------
def bond_charge(valences):
    """Net charge per interface atom; two bonds join adjacent planes."""
    z = np.array(valences, float)
    return np.sum(2 * ((z[:-1] + z[1:]) / 4 - 2))


count_ga = bond_charge([4, 4, 4, 3, 5, 3, 5])
count_as = bond_charge([4, 4, 4, 5, 3, 5, 3])
count_c = bond_charge([4, 4, 3.5, 5, 3, 5, 3])
count_n = bond_charge([4, 4, 4.5, 3, 5, 3, 5])
assert abs(count_c) < 1e-12 and abs(count_n) < 1e-12


# ---------- 2. bare potentials from direct sums over charged sheets ----------
def sheet_potential(z, charges):
    zq = d * np.arange(len(charges))
    dist = np.abs(z[:, None] - zq[None, :])
    return -2 * np.pi * E2 / A * dist @ np.array(charges, float)


def bare_step(charges):
    """Mean potential over one period in mid-stack minus outside value."""
    mid = len(charges) // 2
    z = np.linspace(mid * d, (mid + 2) * d, 2001)
    inside = trapezoid(sheet_potential(z, charges), z) / (2 * d)
    return inside - sheet_potential(np.array([-5 * d]), charges)[0]


def alternating(n, first):
    return first * (-1.0) ** np.arange(n)


stack_c = np.r_[-0.5, alternating(19, 1), -0.5]
stack_n = -stack_c
stack_two = np.r_[0.25, -0.75, alternating(17, 1), -0.75, 0.25]
stack_abrupt = alternating(20, -1)
bare_c, bare_n = bare_step(stack_c), bare_step(stack_n)
bare_two = bare_step(stack_two)
ends = sheet_potential(np.array([6 * d, 14 * d]), stack_abrupt)
field_bare = -(ends[1] - ends[0]) / (8 * d)        # mean field, V/Angstrom
# the mean field inside must be that of the sheet charge found from the bonds
assert abs(field_bare - 4 * np.pi * E2 * count_ga / A) < 1e-9
assert abs(bare_c - np.pi * E2 / (2 * a)) < 1e-5
assert abs(bare_n + np.pi * E2 / (2 * a)) < 1e-5
assert abs(bare_two) < 1e-5

# ---------- 3. microscopic screening: sp3 diamond crystal, Hartree ----------
N = 40                                             # (001) planes per supercell
E_S, E_P = 0.0, 6.0                                # eV, round model values
SS, SP, PP_SIGMA, PP_PI = -2.0, 2.5, 3.0, -0.75    # eV
COUL = 4 * np.pi * E2 * d / A                      # V per unit plane charge


def hopping(direction):
    u = np.array(direction) / np.sqrt(3)
    t = np.zeros((4, 4))
    t[0, 0] = SS
    t[0, 1:] = SP * u
    t[1:, 0] = -SP * u
    t[1:, 1:] = PP_PI * np.eye(3) + (PP_SIGMA - PP_PI) * np.outer(u, u)
    return t


UP_BONDS = [[(1, 1, 1), (-1, -1, 1)], [(1, -1, 1), (-1, 1, 1)]]


def crystal_hamiltonian(kx, ky):
    h = np.zeros((N, 4, N, 4), complex)
    for i in range(N):
        j = (i + 1) % N
        for b in UP_BONDS[i % 2]:
            phase = np.exp(1j * (kx * b[0] + ky * b[1]) * a / 4)
            h[i, :, j, :] += phase * hopping(b)
        h[j, :, i, :] = h[i, :, j, :].conj().T
        h[i, :, i, :] = np.diag([E_S, E_P, E_P, E_P])
    return h.reshape(4 * N, 4 * N)


# 4x4 in-plane mesh; time reversal leaves half of it
HAMILTONIANS = []
for f1 in (0.125, 0.375):
    for f2 in (-0.375, -0.125, 0.125, 0.375):
        kx, ky = 2 * np.pi / a * (f1 + f2), 2 * np.pi / a * (f1 - f2)
        HAMILTONIANS.append(crystal_hamiltonian(kx, ky))
NK = len(HAMILTONIANS)


def electrons(phi, with_response=False):
    """Electrons per plane; optionally dn_i/dU_j and the gap on the mesh."""
    n = np.zeros(N)
    chi = np.zeros((N, N))
    top, bottom = -np.inf, np.inf
    shift = np.diag(np.repeat(-phi, 4))            # electron energy -e phi
    for h in HAMILTONIANS:
        e, c = np.linalg.eigh(h + shift)
        c = c.reshape(N, 4, 4 * N)
        occ, emp = c[:, :, :2 * N], c[:, :, 2 * N:]
        n += 2 * np.sum(np.abs(occ)**2, axis=(1, 2)) / NK
        top, bottom = max(top, e[2 * N - 1]), min(bottom, e[2 * N])
        if with_response:
            rho = (occ.conj().transpose(0, 2, 1) @ emp).reshape(N, -1)
            de = (e[:2 * N, None] - e[None, 2 * N:]).ravel()
            chi += 4 * np.real((rho / de) @ rho.conj().T) / NK
    return n, chi, bottom - top


LAPLACE = (2 * np.eye(N) - np.roll(np.eye(N), 1, axis=0)
           - np.roll(np.eye(N), -1, axis=0))


def response_matrix(chi):
    # the constant matrix only fixes the arbitrary zero of the potential
    return LAPLACE - COUL * chi + np.ones((N, N)) / N


def macroscopic_eps(chi):
    """Ratio of bare to screened field between two opposite test planes."""
    q = np.zeros(N)
    q[0], q[N // 2] = 1, -1
    phi = np.linalg.solve(response_matrix(chi), COUL * q)
    return 8 * COUL / 2 / (phi[6] - phi[14])


n0, chi0, gap0 = electrons(np.zeros(N), True)
assert gap0 > 0 and np.max(np.abs(n0 - 4)) < 1e-8
K0 = response_matrix(chi0)
eps_tb = macroscopic_eps(chi0)
m = np.minimum(np.arange(N), N - np.arange(N))
eps_moment = 1 + COUL / 2 * np.sum(m**2 * chi0[0])
# tolerance 1 %: tails of the response in a finite supercell
assert abs(eps_moment / eps_tb - 1) < 0.01


def in_cell(stack):
    q = np.zeros(N)
    q[10:10 + len(stack)] = stack
    return q


def step(phi):
    w = np.array([0.25, 0.5, 0.25])
    return w @ phi[[19, 20, 21]] - w @ phi[[-1, 0, 1]]


def linear(q):
    return np.linalg.solve(K0, COUL * q)


lin_c, lin_n = step(linear(in_cell(stack_c))), step(linear(in_cell(stack_n)))
lin_two = step(linear(in_cell(stack_two)))
law = np.pi * E2 / (a * eps_tb)
assert abs(lin_c / (law / 2) - 1) < 0.01
assert abs((lin_c - lin_n) / law - 1) < 0.01
assert abs(lin_two) < 0.01 * law
# half a charge moved across a single spacing, with its mirror image
move = np.zeros(N)
move[[10, 30]], move[[11, 29]] = -0.5, 0.5
lin_move = step(linear(move))
assert abs(lin_move / law - 1) < 0.01
# abrupt junction: jump of the screened macroscopic field
p = linear(in_cell(stack_abrupt))
field_jump = -((p[24] - p[16]) - (p[4] - p[-4])) / (8 * d)
field_law = 4 * np.pi * E2 * count_ga / (A * eps_tb)
assert abs(field_jump / field_law - 1) < 0.01


# ---------- 4. full-strength core charges, self-consistent ----------
def self_consistent(q):
    phi = linear(q)
    for _ in range(40):
        n = electrons(phi)[0]
        residual = COUL * (q - (n - 4)) - LAPLACE @ phi
        change = np.linalg.solve(K0, residual)
        phi = phi + change
        if np.max(np.abs(change)) < 1e-6:
            return phi
    raise AssertionError("self-consistency not reached")


full_c = step(self_consistent(in_cell(stack_c)))
full_n = step(self_consistent(in_cell(stack_n)))
full_two = step(self_consistent(in_cell(stack_two)))
phi_polar = self_consistent(alternating(N, 1))
_, chi_polar, gap_polar = electrons(phi_polar, True)
eps_polar = macroscopic_eps(chi_polar)
assert gap_polar > 0
inv_mean = (1 / eps_tb + 1 / eps_polar) / 2
full_estimate = np.pi * E2 / a * inv_mean
deviation = (full_c - full_n) / full_estimate - 1
# the first-order law omits terms of relative order (bond polarity)^2
assert abs(deviation) < 0.15

# ---------- 5. worked example with round model parameters ----------
eps_h = 2 / (1 / eps_iv + 1 / eps_iiiv)
bare_diff = bare_c - bare_n
field_scr = abs(field_bare) / eps_iiiv
J = sc.e

print("WORKED EXAMPLE (round model parameters)")
print(f"e^2 = {E2:.4f} eV Angstrom")
print(f"lattice constant a = {a:.1f} Angstrom")
print(f"plane spacing d = {d:.2f} Angstrom")
print(f"area per atom A = {A:.1f} Angstrom^2")
print(f"eps group-IV side = {eps_iv:.0f}, III-V side = {eps_iiiv:.0f}")
print(f"harmonic-mean eps = {eps_h:.2f}")
print(f"abrupt, Ga first: charge = {count_ga:+.2f} e per atom")
print(f"abrupt, As first: charge = {count_as:+.2f} e per atom")
print(f"mixed Ga/Ge plane: charge = {count_c:+.2f} e per atom")
print(f"mixed As/Ge plane: charge = {count_n:+.2f} e per atom")
print(f"abrupt, Ga first: bare mean field = {field_bare:.3f} V/Angstrom")
print(f"screened field magnitude = {field_scr:.4f} V/Angstrom")
print(f"model gap = {gap_model:.1f} eV")
print(f"thickness where drop = gap: {gap_model/field_scr:.2f} Angstrom")
print(f"bare step, mixed Ga/Ge = {bare_c:+.3f} V")
print(f"bare step, mixed As/Ge = {bare_n:+.3f} V")
print(f"bare step, two mixed planes = {abs(bare_two):.3f} V")
print(f"bare offset difference = {bare_diff:.3f} eV")
print(f"screened step, each = +-{bare_c/eps_h:.3f} V")
print(f"SCREENED OFFSET DIFFERENCE = {bare_diff/eps_h:.3f} eV")
print(f"  the same = {bare_diff/eps_h*J:.3e} J")
print(f"  with eps of group-IV side only = {bare_diff/eps_iv:.3f} eV")
print(f"  with eps of III-V side only = {bare_diff/eps_iiiv:.3f} eV")
print("TIGHT-BINDING TEST CRYSTAL (same a)")
print(f"s, p levels = {E_S:.1f}, {E_P:.1f} eV")
print(f"ss, sp = {SS:.2f}, {SP:.2f} eV")
print(f"pp sigma, pp pi = {PP_SIGMA:.2f}, {PP_PI:.2f} eV")
print(f"planes in supercell = {N}")
print(f"gap on k mesh, group-IV = {gap0:.2f} eV")
print(f"eps from test-plane field = {eps_tb:.3f}")
print(f"eps from response moment = {eps_moment:.3f}")
print(f"linear step, mixed Ga/Ge = {lin_c:+.4f} V")
print(f"linear step, mixed As/Ge = {lin_n:+.4f} V")
print(f"linear step, two mixed planes = {abs(lin_two):.4f} V")
print(f"linear step, e/2 moved by d = {lin_move:.4f} V")
print(f"law pi e/(a eps) = {law:.4f} V")
print(f"abrupt: screened field jump = {field_jump:.4f} V/Angstrom")
print(f"abrupt: law for field jump = {field_law:.4f} V/Angstrom")
print("FULL CORE CHARGES, SELF-CONSISTENT")
print(f"gap on k mesh, III-V = {gap_polar:.2f} eV")
print(f"eps of III-V crystal = {eps_polar:.3f}")
print(f"step, mixed Ga/Ge = {full_c:+.4f} V")
print(f"step, mixed As/Ge = {full_n:+.4f} V")
print(f"mean of these two steps = {(full_c+full_n)/2:+.4f} V")
print(f"step, two mixed planes = {full_two:+.4f} V")
print(f"difference of mixed steps = {full_c-full_n:.4f} V")
print(f"harmonic-mean estimate = {full_estimate:.4f} V")
print(f"deviation from estimate = {100*deviation:+.2f} percent")
print("verified")
```

Output:

```
WORKED EXAMPLE (round model parameters)
e^2 = 14.3996 eV Angstrom
lattice constant a = 6.0 Angstrom
plane spacing d = 1.50 Angstrom
area per atom A = 18.0 Angstrom^2
eps group-IV side = 15, III-V side = 10
harmonic-mean eps = 12.00
abrupt, Ga first: charge = -0.50 e per atom
abrupt, As first: charge = +0.50 e per atom
mixed Ga/Ge plane: charge = +0.00 e per atom
mixed As/Ge plane: charge = +0.00 e per atom
abrupt, Ga first: bare mean field = -5.026 V/Angstrom
screened field magnitude = 0.5026 V/Angstrom
model gap = 1.0 eV
thickness where drop = gap: 1.99 Angstrom
bare step, mixed Ga/Ge = +3.770 V
bare step, mixed As/Ge = -3.770 V
bare step, two mixed planes = 0.000 V
bare offset difference = 7.540 eV
screened step, each = +-0.314 V
SCREENED OFFSET DIFFERENCE = 0.628 eV
  the same = 1.007e-19 J
  with eps of group-IV side only = 0.503 eV
  with eps of III-V side only = 0.754 eV
TIGHT-BINDING TEST CRYSTAL (same a)
s, p levels = 0.0, 6.0 eV
ss, sp = -2.00, 2.50 eV
pp sigma, pp pi = 3.00, -0.75 eV
planes in supercell = 40
gap on k mesh, group-IV = 4.52 eV
eps from test-plane field = 5.738
eps from response moment = 5.738
linear step, mixed Ga/Ge = +0.6570 V
linear step, mixed As/Ge = -0.6570 V
linear step, two mixed planes = 0.0000 V
linear step, e/2 moved by d = 1.3140 V
law pi e/(a eps) = 1.3140 V
abrupt: screened field jump = -0.8760 V/Angstrom
abrupt: law for field jump = -0.8760 V/Angstrom
FULL CORE CHARGES, SELF-CONSISTENT
gap on k mesh, III-V = 4.69 eV
eps of III-V crystal = 5.378
step, mixed Ga/Ge = +0.6270 V
step, mixed As/Ge = -0.7141 V
mean of these two steps = -0.0435 V
step, two mixed planes = -0.0334 V
difference of mixed steps = 1.3411 V
harmonic-mean estimate = 1.3580 V
deviation from estimate = -1.24 percent
verified
```
